# Crossover coupling between nonadiabatic and adiabatic charge transfer in gate oxides

## Result

A charge hops between two localised states, coupled by an electronic matrix element $V$ and by one vibrational mode of quantum $\hbar\omega$. Let $\lambda$ be the reorganisation energy. The weak-coupling (nonadiabatic) and strong-coupling (adiabatic) rates have equal prefactors at

$$V^*=\frac{1}{2\pi}\left[\hbar\omega\sqrt{4\pi\lambda kT}\right]^{1/2}.$$

For $\lambda=1$ eV, $\hbar\omega=50$ meV and $T=300$ K this is 27 meV, or 0.99 millihartree.

For classical nuclei, the first correction on the adiabatic side is the lowering of the barrier by the coupling itself. It multiplies that rate by

$$\exp\left[\frac{V-V^2/\lambda}{kT}\right],$$

which is about 2.7 at $V^*$. The complete classical rates therefore differ where their prefactors agree, and for these parameters they do not meet at any coupling that leaves two wells. The number 27 meV marks where the prefactors agree, not the middle of the change of regime. At $V^*$ the weak-coupling rate is only 0.36 of the complete classical adiabatic rate, so for these parameters $V^*$ still lies on the weak-coupling side of a broad change.

## Model and the two leading rates

Let $q$ and $p$ be the dimensionless coordinate and momentum of the mode, with kinetic energy $\hbar\omega p^2/2$ and $\dot q=\omega p$. The reactant and product energies without coupling (the diabats) are

$$U_r=\tfrac12\hbar\omega\left(q+\tfrac d2\right)^2,\qquad U_p=\tfrac12\hbar\omega\left(q-\tfrac d2\right)^2+\Delta G .$$

The reorganisation energy is the cost of moving one diabat from its own minimum to the other's: $\lambda=\tfrac12\hbar\omega d^2=S\hbar\omega$, where $S=20$ is the Huang–Rhys factor. The coupling $V$ is constant and off-diagonal, so the adiabatic energies at the crossing are $2V$ apart.

**Weak coupling.** The golden rule, with classical nuclei, is

$$k_{\rm NA}=\frac{2\pi}{\hbar}V^2\langle\delta(X)\rangle,\qquad X=U_p-U_r=\Delta G-\hbar\omega d\,q .$$

In the reactant well $q$ is Gaussian with mean $-d/2$ and variance $kT/\hbar\omega$. Hence $X$ is Gaussian with mean $\Delta G+\hbar\omega d^2/2=\lambda+\Delta G$ and variance $(\hbar\omega d)^2kT/\hbar\omega=2\lambda kT$. Its density at $X=0$ gives the Marcus rate

$$k_{\rm NA}=\frac{2\pi}{\hbar}\frac{V^2}{\sqrt{4\pi\lambda kT}}\exp\left[-\frac{(\lambda+\Delta G)^2}{4\lambda kT}\right].$$

**Strong coupling.** Now every passage over the barrier transfers the charge. Take $\Delta G=0$, so that the diabats cross at $q=0$ and energy $\lambda/4$, and neglect barrier lowering for the moment. The rate is the one-way flux divided by the well population:

$$k_{\rm A}=\frac{\int_0^\infty \omega p\,e^{-\hbar\omega p^2/2kT}dp\;e^{-\lambda/4kT}}{\int\!\!\int e^{-\hbar\omega(p^2+x^2)/2kT}dp\,dx}
=\frac{kT/\hbar}{2\pi kT/\hbar\omega}\,e^{-\lambda/4kT}=\frac{\omega}{2\pi}e^{-\lambda/4kT}.$$

Here $x=q+d/2$; its range may be extended to infinity because the barrier is much larger than $kT$.

**Matching.** Equality of the prefactors requires

$$\frac{2\pi V^2}{\hbar\sqrt{4\pi\lambda kT}}=\frac{\omega}{2\pi}
\quad\Longrightarrow\quad V^{*2}=\frac{\hbar\omega\sqrt{4\pi\lambda kT}}{4\pi^2}.$$

With $kT=25.85$ meV the square root is 0.570 eV, so $V^{*2}=0.050\times0.570/39.48=7.22\times10^{-4}$ eV$^2$ and $V^*=26.9$ meV. The common prefactor is $1.21\times10^{13}$ s$^{-1}$. A direct thermal average of a narrow delta function, combined with a numerical flux integral, also gives 26.9 meV.

The ratio of the prefactors is $g=(V/V^*)^2$. Since $V^*\propto\omega^{1/2}(\lambda T)^{1/4}$, it is insensitive to temperature: with the other inputs fixed, it is 28.8 meV at 398 K.

## First correction: barrier lowering

For $\Delta G=0$ the lower adiabatic surface is

$$U_-=\tfrac12\hbar\omega\left(q^2+\tfrac{d^2}{4}\right)-R,\qquad R=\sqrt{\tfrac12\lambda\hbar\omega q^2+V^2}.$$

At the top, $q=0$, its energy is $\lambda/4-V$. At a minimum with $q\ne0$,

$$\frac{dU_-}{dq}=\hbar\omega q-\frac{\lambda\hbar\omega q}{2R}=0\quad\Longrightarrow\quad R=\frac\lambda2 .$$

The definition of $R$ then gives $\tfrac12\hbar\omega q^2=\lambda/4-V^2/\lambda$. Since $\hbar\omega d^2/8=\lambda/4$,

$$U_{-,\min}=\left(\frac\lambda4-\frac{V^2}{\lambda}\right)+\frac\lambda4-\frac\lambda2=-\frac{V^2}{\lambda},\qquad
E_b=\frac\lambda4-V+\frac{V^2}{\lambda}.$$

This holds for $V<\lambda/2$, where two wells exist. At $V^*$ the barrier falls from 0.250 to 0.224 eV. The estimated rate factor is $\exp(1.039-0.028)=2.75$; the flux integral over the full lower surface gives 2.74.

The ratio of complete classical rates is thus, to good accuracy,

$$r(V)=\frac{k_{\rm NA}}{k_{\rm A}}\simeq\left(\frac V{V^*}\right)^2\exp\left[-\frac{V-V^2/\lambda}{kT}\right].$$

Without the $V^2/\lambda$ term, $d\ln r/dV=2/V-1/kT=0$ gives $V=2kT$ and

$$r_{\max}\simeq\left(\frac{2kT}{eV^*}\right)^2=0.50,$$

where $e$ is the base of natural logarithms. With that term, the stationary condition is $V(1-2V/\lambda)=2kT$. Its smaller root, 59 meV, is the maximum; its larger root is a minimum. At the end of the two-well range, $V=\lambda/2$, the formula gives about 0.02; this is only a formal limit, because the barrier vanishes there. So $r<1$ throughout this range. Numerical flux integrals between 2 and 150 meV give a maximum of 0.57 at 59 meV.

This absence of a crossing depends on the parameters. In the simple estimate a crossing needs $V^*\le2kT/e=19$ meV. A 20 meV mode, with $\lambda$ and $T$ unchanged, has $V^*=17$ meV and meets that condition.

## How the transmission joins the two limits

Keep the adiabatic prefactor and multiply it by a transmission $K$. Near the crossing the gap changes at a rate $\alpha=|\dot X|$. For weak coupling, first-order perturbation theory gives the probability of changing diabat:

$$P\simeq\left|\frac V\hbar\int_{-\infty}^{\infty}e^{i\alpha t^2/2\hbar}dt\right|^2=\frac{V^2}{\hbar^2}\frac{2\pi\hbar}{\alpha}=\frac{2\pi V^2}{\hbar\alpha}.$$

The Landau–Zener solution for a linear sweep of any strength is $P=1-e^{-2\pi V^2/\hbar\alpha}$. Direct integration of the two-state Schrödinger equation agreed with it to within 0.002 for $V=0.2$ and 0.4, in units with $\hbar=\alpha=1$.

A charge that stays on the reactant diabat returns to the crossing. Let $A$ be its chance of ending as product on this return, and $B$ the chance for a return on the product diabat. Then $A=PB$ and $B=(1-P)+PA$, so $A=P(1-P)/(1-P^2)=P/(1+P)$. The total success probability is

$$P+(1-P)\frac{P}{1+P}=\frac{2P}{1+P}.$$

This assumes that phases between passages are lost.

Write $\hbar\omega p^2/2=kT\,u^2$. Then $\alpha=\hbar\omega d\,\omega p=2\omega\sqrt{\lambda kT}\,u$, and the Landau–Zener exponent becomes $a/u$ with $a=g/(2\sqrt\pi)$. The flux weight is $2ue^{-u^2}$, hence

$$K(g)=\int_0^\infty2u\,e^{-u^2}\frac{2P}{1+P}\,du,\qquad P=1-e^{-a/u}.$$

**Small $g$.** Expansion in $z=a/u$ gives $2P/(1+P)=2z-3z^2+\dots$. The first term integrates to $4a\int_0^\infty e^{-u^2}du=2\sqrt\pi\,a=g$, which recovers the golden rule. The second contains $\int du/u$, cut off near $u\sim a$, where the expansion fails, and near $u\sim1$. It contributes $-6a^2\ln(1/a)$, so

$$K=g-\frac{3}{2\pi}g^2\ln\frac1g+O(g^2).$$

The logarithm comes from speeds between the two cut-offs, $a\ll u\ll1$. Only the still slower passages, $u\lesssim a$, are adiabatic, and they contribute at order $g^2$ without a logarithm.

**Large $g$.** Here $1-K$ is the average of $e^{-z}/(2-e^{-z})\simeq\tfrac12e^{-z}$, namely $\int_0^\infty u\,e^{-u^2-a/u}du$. The exponent is stationary at $u_0=(a/2)^{1/3}$, where $u^2+a/u=3u_0^2$ and its second derivative is $2+2a/u_0^3=6$. Therefore

$$1-K\simeq\sqrt{\frac\pi3}\left(\frac a2\right)^{1/3}\exp\left[-3\left(\frac a2\right)^{2/3}\right].$$

Fast passages make this approach to one slow. Numerically $K(1)=0.48$, while $K=0.9$ needs 63 meV; both values refer to a classical path and to the barrier without lowering. At that coupling the large-$g$ formula gives $1-K\approx0.075$ instead of 0.10.

## First nuclear quantum correction

Since $\hbar\omega/kT=1.93$, classical nuclei need scrutiny. Let $\beta=1/kT$, $\theta=\hbar\omega/kT$, and let $Z_r$ be the reactant partition function. For $\Delta G=0$, the golden rule written as a time integral, with its contour shifted by $-i\hbar\beta/2$, is

$$k=\frac{V^2}{\hbar^2}\int dt\,\frac{1}{Z_r}{\rm Tr}\left[e^{-(\beta/2-it/\hbar)H_r}e^{-(\beta/2+it/\hbar)H_p}\right].$$

The displacement $D=\exp[\sqrt S(b^\dagger-b)]$, with $b$ the reactant lowering operator, gives $H_p=DH_rD^\dagger$ (the sign of the displacement does not affect the trace). The trace is then a thermal average $\langle e^{M}e^{N}\rangle$ with

$$M=\sqrt S\left(b^\dagger e^s-be^{-s}\right),\quad N=-\sqrt S\left(b^\dagger-b\right),\quad s=\tfrac\theta2+i\omega t .$$

For linear operators in a harmonic thermal state this average is $\exp[\tfrac12\langle M^2\rangle+\tfrac12\langle N^2\rangle+\langle MN\rangle]$. With $n=1/(e^\theta-1)$,

$$\langle M^2\rangle=\langle N^2\rangle=-S(2n+1)=-S\coth\tfrac\theta2,$$

$$\langle MN\rangle=S\left[ne^s+(n+1)e^{-s}\right]=\frac{S\cos\omega t}{\sinh(\theta/2)}.$$

A single undamped mode gives a comb of sharp lines. Smoothing over one quantum keeps one period of $t$. Near $t=0$ we use $\cos\omega t\simeq1-\omega^2t^2/2$ and $\coth y-1/\sinh y=\tanh(y/2)$, which gives

$$k\simeq\frac{V^2}{\hbar^2}\sqrt{\frac{2\pi\sinh(\theta/2)}{S\omega^2}}\;e^{-S\tanh(\theta/4)}.$$

As $\theta\to0$ this is the Marcus rate. The next terms, $\tanh y\simeq y-y^3/3$ and $\sinh y\simeq y+y^3/6$, give

$$\frac{k}{k_{\rm NA}}\simeq\left(1+\frac{\theta^2}{48}\right)\exp\left[\frac{\lambda\theta^2}{192kT}\right]=1.08\times2.12=2.3.$$

The full one-period integral gives 2.16, so the first correction works well even though $\theta$ is not small. The value belongs to this smoothing, with $\Delta G=0$ on a line of the comb. If instead part of $\lambda$ is moved into a classical bath that broadens the lines, the factor is 2.7, 2.2, 2.1 and 2.0 for a bath reorganisation energy of 5, 10, 20 and 100 meV.

The adiabatic side is less favourable. The curvature of $U_-$ at $q=0$ is $\hbar\omega(1-\lambda/2V)$, so the inverted barrier frequency is $\omega_b=\omega\sqrt{\lambda/2V-1}$. At $V^*$ this makes $\hbar\omega_b$ about 210 meV. For a parabolic barrier the semiclassical transmission far below the top varies as $e^{-2\pi(E_b-E)/\hbar\omega_b}$. Its Boltzmann average diverges when $\hbar\omega_b>2\pi kT=162$ meV, so a parabolic correction is unusable here.

Numerical transmission through the bare lower surface $U_-$, with flat leads attached at the minima, gives a tunnelling factor of 4.3. The quantum population of the reactant well multiplies this by $\sinh(\theta/2)/(\theta/2)=1.16$, which gives 5.0 in all. Rescaling the prefactors by both quantum factors moves the crossover to $26.9\sqrt{5.04/2.16}=41$ meV. This is a measure of uncertainty and not a refined value, because the adiabatic factor was held at its value for $V^*$. The Landau–Zener energy scale $\sqrt{\hbar\alpha}$ at $u=1$ is 127 meV, well above $kT$, so the classical-path value of $K$ cannot be relied on here. With both quantum factors and the barrier lowering, the golden rule at $V^*$ is $2.16/(2.74\times5.04)=0.16$ of the adiabatic rate. Solving the two-state scattering problem with the same flat leads gives at $V^*$ a rate equal to the quantum golden rule to within one per cent, not the halving that $K(1)=0.48$ suggests. That rate is still just under half the adiabatic one at 63 meV and about 0.8 of it at 150 meV. These ratios refer to the bare surface $U_-$. For quantum nuclei the turning of the electronic state with $q$ adds a diagonal (Born–Huang) term to the surface. At $q=0$ it equals $\lambda(\hbar\omega)^2/16V^2$, which is 216 meV at $V^*$, 39 meV at 63 meV and 7 meV at 150 meV. With this term in the adiabatic surface, the two-state rate is 0.54, 0.83 and 0.98 of the adiabatic one at these three couplings. Near $V^*$ the term is as large as the barrier, so a single-surface rate is not well defined there.

## Trap pairs in a hafnium-dioxide gate stack

Charge exchange with oxide traps contributes to bias instability. Take rough parameters for an electron trap pair in hafnium dioxide: tunnelling mass 0.2 electron masses, barrier $\phi=1.5$ eV and contact coupling $V_0=0.5$ eV. Under a flat barrier the wave function decays at the rate $\eta$ fixed by $\hbar^2\eta^2/2m=\phi$, so $\eta=2.81$ nm$^{-1}$. With $V=V_0e^{-\eta R}$,

$$R^*=\frac{\ln(500/26.9)}{2.81\ {\rm nm^{-1}}}=1.04\ {\rm nm}.$$

At 2 nm the coupling is 1.8 meV and $g=0.0046$. The logarithmic correction to the golden rule is then about one per cent, and the zero-drive Marcus rate is $3.5\times10^6$ s$^{-1}$.

A favourable field of 2 MV/cm along the closer pair supplies 0.21 eV. At fixed $V^*$ this lowers the Marcus barrier from 0.25 to 0.157 eV and raises the classical Marcus rate from $7.6\times10^8$ to $2.8\times10^{10}$ s$^{-1}$. Neither the Marcus prefactor nor the adiabatic prefactor $\omega/2\pi$, which is set by the reactant well, contains $\Delta G$, so the field leaves $V^*$ unchanged.

A spacing of 1.04 nm throughout the film would mean a density $1/R^3$ near $9\times10^{20}$ cm$^{-3}$. That figure is for a regular lattice. For traps placed at random with density $n$, the share with a neighbour closer than $R^*$ is $1-\exp(-4\pi nR^{*3}/3)$, which is 5% at $10^{19}$ and 38% at $10^{20}$ cm$^{-3}$, a rough typical range. These shares rest on the assumed $V_0$ and mass. Two point-like three-dimensional wells with the same $\phi$ and mass have $V=2\phi\,e^{-\eta R}/\eta R$, which gives $R^*=1.24$ nm and a share of 55% at $10^{20}$ cm$^{-3}$; a mass of 0.1 with $V_0=0.5$ eV gives 1.47 nm and 74%. Confinement to a film 2 nm thick works the other way and lowers the 38% to 31%. At $10^{19}$ cm$^{-3}$ most traps have $V<V^*$ to their nearest neighbour in each of these variants; at $10^{20}$ cm$^{-3}$ the estimate does not decide which regime is the more common. Real defects couple to many modes and have varied relaxation energies. Changing one input at a time, $V^*$ runs from 17 to 34 meV for modes of 20 to 80 meV, and is 32 meV for $\lambda=2$ eV. Friction, coordinate-dependent coupling and the three-dimensional shape of the orbitals are left out; the last makes $R^*$ less certain than $V^*$.

## A second case: exchange with a metal gate

A metal offers a continuum, so the assumption of one discrete partner fails. For a flat band of density $\rho$, define $\Gamma=2\pi\rho V^2$ and place the relaxed trap level at the Fermi energy. An electron of energy $\varepsilon=ykT$ has $\Delta G=-\varepsilon$. Multiplying the Marcus rate by the occupation $1/(1+e^y)$ and integrating gives

$$k=\frac\Gamma\hbar\frac{kT}{\sqrt{4\pi\lambda kT}}e^{-\lambda/4kT}J,\qquad
J=\int_{-\infty}^{\infty}\frac{e^{-y^2kT/4\lambda}}{2\cosh(y/2)}dy .$$

The standard transform $\int e^{i\xi y}dy/[2\cosh(y/2)]=\pi/\cosh\pi\xi$, expanded to order $\xi^2$, shows that the weight has area $\pi$ and mean square $\pi^2$. Hence $J\simeq\pi(1-\pi^2kT/4\lambda)$. Equating the prefactor to the pair value $\omega/2\pi$ yields

$$\Gamma^*\simeq\frac{\hbar\omega}{2\pi}\sqrt{\frac{4\lambda}{\pi kT}}\left(1+\frac{\pi^2kT}{4\lambda}\right).$$

The leading term is 56 meV, the first correction raises it to 59 meV, and the full integral also gives 59 meV. The pair value is too small for a metal. There the adiabatic surface is a free energy, $-kT\ln(e^{-U_r/kT}+e^{-U_p/kT})$ for a narrow spinless level, and it lies $kT\ln2$ below the crossing. The adiabatic prefactor is then $\omega/\pi$, and matching to it doubles the width to about 118 meV. Broadening of this size exceeds $kT$ and lowers the barrier further: for a wide band and a Lorentzian level of full width 118 meV the barrier falls from 0.232 to 0.174 eV, which raises the adiabatic rate about ninefold, and the golden rule is then only 0.11 of it. Like $V^*$, the matched width compares prefactors only and does not locate the crossover. A semiconductor channel has a gap and needs an integral over its own bands.

The numerical output below lists the main values.

## Table of computed values

```
Reorganisation energy: 1.000 eV
Mode quantum: 50.0 meV
Temperature: 300.0 K
Thermal energy kT: 25.852 meV
Huang-Rhys factor S: 20.00 (dimensionless)
sqrt(4 pi lambda kT): 0.56997 eV
Crossover coupling V*: 26.868 meV
Crossover coupling V*: 0.9874 mHa
V* from direct integrals: 26.866 meV
Common rate prefactor: 1.2090e+13 1/s
Diabatic barrier at zero drive: 0.2500 eV
Marcus rate at V*, zero drive: 7.6315e+08 1/s
Semiclassical transmission at V*: 0.4820
Coupling for transmission 0.5: 27.77 meV
Coupling for transmission 0.9: 62.97 meV
Landau-Zener energy scale: 126.80 meV
V*/kT: 1.0393 (dimensionless)
Barrier-lowering rate factor at V*: 2.744
Largest full-rate ratio NA/adiabatic: 0.5680
Coupling at largest ratio: 59.0 meV
Simple estimate of largest ratio: 0.5012
hbar omega/kT: 1.9341 (dimensionless)
Quantum/classical NA rate: 2.1643
Adiabatic barrier at V*: 0.2239 eV
Adiabatic tunnelling factor: 4.3355
Quantum well factor: 1.1633
Quantum/classical adiabatic rate: 5.0436
V* rescaled by quantum factors: 41.01 meV
V* at 398 K: 28.84 meV
V* for 20 meV mode: 16.99 meV
V* for 80 meV mode: 33.99 meV
V* for lambda 2 eV: 31.95 meV
Metal crossover width, leading: 55.85 meV
Metal crossover width, integral: 59.13 meV
Trap tunnelling mass: 0.20 electron masses
Trap tunnelling barrier: 1.50 eV
Contact coupling: 0.50 eV
Coupling decay constant: 2.8061 1/nm
Trap separation at V*: 1.042 nm
Density 1/R^3 at that separation: 8.841e+20 cm^-3
Coupling at 2 nm: 1.827 meV
Prefactor ratio g at 2 nm: 4.622e-03
Marcus rate at 2 nm, zero drive: 3.527e+06 1/s
Oxide field along pair: 2.00 MV/cm
Field energy drop at V* separation: 0.2084 eV
Marcus barrier with that drop: 0.1567 eV
Marcus rate at V* with drop: 2.822e+10 1/s
```
